# When a Two-Site Polaron Has Two Minima: The Astroid Condition: a program that tests the result

```python
"""
Result under test: the lower adiabatic surface of a two-site polaron,
    E(x) = K x^2/2 - sqrt((g x + D)^2 + t^2),
has two minima if and only if D^(2/3) + t^(2/3) < L^(2/3), L = g^2/K.
x: lattice coordinate (nm), K: stiffness (eV/nm^2), g: coupling (eV/nm),
D: half the static site-energy difference (eV), t: transfer element (eV).
u = g x + D is half the instantaneous site-energy difference (eV).
Energies are hole energies. The example uses rough values for a hole on
two oxygen sites of an amorphous indium-gallium-zinc-oxide-like film.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def surfaces(x, K, g, t, D):
    """Electronic levels by numerical diagonalization."""
    h = np.zeros((len(x), 2, 2))
    h[:, 0, 0] = g * x + D
    h[:, 1, 1] = -(g * x + D)
    h[:, 0, 1] = h[:, 1, 0] = t
    return np.linalg.eigvalsh(h)


def minima_indices(e):
    return np.where((e[1:-1] < e[:-2]) & (e[1:-1] < e[2:]))[0] + 1


def grid_for(K, g, n, occupation=1):
    reach = 1.05 * occupation * abs(g) / K
    return np.linspace(-reach, reach, n)


def critical_offset(L, t):
    return (L ** (2 / 3) - t ** (2 / 3)) ** 1.5


# Random parameters: count minima on both diagonalized surfaces.
rng = np.random.default_rng(7)
tally = {1: 0, 2: 0}
while sum(tally.values()) < 300:
    Kr = rng.uniform(0.5, 3.0)
    gr = rng.uniform(0.5, 2.0) * rng.choice([-1, 1])
    Lr = gr**2 / Kr
    tr, Dr = Lr * rng.uniform(0.02, 1.2), Lr * rng.uniform(-1.0, 1.0)
    score = (abs(Dr) / Lr) ** (2 / 3) + (tr / Lr) ** (2 / 3) - 1
    if abs(score) < 0.02:
        continue  # too close to the boundary for a finite grid
    xr = grid_for(Kr, gr, 3001)
    levels = surfaces(xr, Kr, gr, tr, Dr)
    elastic = Kr * xr**2 / 2
    found = len(minima_indices(elastic + levels[:, 0]))
    assert found == (2 if score < 0 else 1)
    wide = np.linspace(3 * xr[0], 3 * xr[-1], 3001)
    upper = Kr * wide**2 / 2 + surfaces(wide, Kr, gr, tr, Dr)[:, 1]
    assert len(minima_indices(upper)) == 1
    tally[found] += 1
assert min(tally.values()) > 20

# Example inputs.
K, g, t, D = 1000.0, 30.0, 0.2, 0.12
temperature = 300.0
L = g**2 / K
Dc = critical_offset(L, t)
u_fold = t ** (2 / 3) * np.sqrt(L ** (2 / 3) - t ** (2 / 3))
kT = const.k * temperature / const.e
hbar = const.hbar / const.e
mass_number = 16.0
mass = mass_number * const.atomic_mass * 1e-18 / const.e  # eV s^2/nm^2
quantum = hbar * np.sqrt(K / mass)
x_grid = grid_for(K, g, 6001)


def dimer_energy(offset):
    return K * x_grid**2 / 2 + surfaces(x_grid, K, g, t, offset)[:, 0]


def bisect_offset(energy):
    low, high = 0.0, L
    for _ in range(18):
        middle = (low + high) / 2
        if len(minima_indices(energy(middle))) == 2:
            low = middle
        else:
            high = middle
    return (low + high) / 2


Dc_numeric = bisect_offset(dimer_energy)
assert abs(Dc_numeric - Dc) < 1e-4

# At the critical offset the lost minimum is an inflection.
fold_surface = lambda u: (u - Dc) ** 2 / (2 * L) - mp.sqrt(u**2 + t**2)
slopes = [float(mp.diff(fold_surface, -u_fold, n)) for n in (1, 2, 3)]
assert abs(slopes[0]) < 1e-8 and abs(slopes[1]) < 1e-7
assert abs(slopes[2]) > 0.1

# Crossing levels (t = 0), and two non-repelling carriers in one level.
for ratio, expected in ((0.5, 2), (0.95, 2), (1.03, 1)):
    e = K * x_grid**2 / 2 + surfaces(x_grid, K, g, 0.0, ratio * L)[:, 0]
    assert len(minima_indices(e)) == expected
x_two = grid_for(K, g, 6001, occupation=2)
for t2, D2 in ((0.5, 0.3), (0.5, 0.65), (0.5, 0.75), (1.0, 0.2), (1.0, 0.4)):
    e = K * x_two**2 / 2 + 2 * surfaces(x_two, K, g, t2, D2)[:, 0]
    bistable = D2 ** (2 / 3) + t2 ** (2 / 3) < (2 * L) ** (2 / 3)
    assert len(minima_indices(e)) == (2 if bistable else 1)


def energy_u(u, offset):
    return (u - offset) ** 2 / (2 * L) - np.sqrt(u**2 + t**2)


def stationary(offset):
    """u at the shallow minimum, the saddle and the deep minimum."""
    slope = lambda u: (u - offset) / L - u / np.sqrt(u**2 + t**2)
    return (brentq(slope, offset - L, -u_fold, xtol=1e-14),
            brentq(slope, -u_fold, 0.0, xtol=1e-14),
            brentq(slope, u_fold, offset + L, xtol=1e-14))


def shallow_barrier(offset):
    a, b, _ = stationary(offset)
    return energy_u(b, offset) - energy_u(a, offset)


def grid_barrier(e):
    wells = minima_indices(e)
    assert len(wells) == 2
    return e[wells[0]:wells[1] + 1].max() - e[wells[0]]


u_s, u_b, u_d = stationary(D)
E_s, E_b, E_d = (energy_u(u, D) for u in (u_s, u_b, u_d))
barrier = E_b - E_s
assert abs(grid_barrier(dimer_energy(D)) - barrier) < 1e-5
barrier_even = (L - t) ** 2 / (2 * L)
assert abs(grid_barrier(dimer_energy(0.0)) - barrier_even) < 1e-5

# Barrier law close to the fold.
c_fold = 1.5 * u_fold / (L * t**2) ** (2 / 3)
fold_law = lambda d: 4 / 3 * d**1.5 / (L * np.sqrt(c_fold))
gap = 1e-3 * Dc
assert abs(shallow_barrier(Dc - gap) / fold_law(gap) - 1) < 0.02


# Vibrational quanta and classical escape from the shallow well.
def local_quantum(u):
    return quantum * np.sqrt(abs(1 - L * t**2 / (u**2 + t**2) ** 1.5))


q_s, q_b = local_quantum(u_s), local_quantum(u_b)
well_integral = quad(lambda u: np.exp(-(energy_u(u, D) - E_s) / kT),
                     u_s - 2.0, u_b, points=[u_s], limit=200)[0] / g
rate = np.sqrt(kT / (2 * np.pi * mass)) * np.exp(-barrier / kT) / well_integral
rate_harmonic = q_s / (2 * np.pi * hbar) * np.exp(-barrier / kT)
assert abs(rate / rate_harmonic - 1) < 0.10

# Tunnelling through a parabolic top and quantized motion in the well.
transmission = lambda e: 1 / (1 + np.exp(-2 * np.pi * e / q_b))
tunnel_sum = quad(lambda e: transmission(e) * np.exp(-e / kT) / kT,
                  -barrier, 1.0, points=[0.0], limit=200)[0]
half_angle = q_b / (2 * kT)
tunnel = half_angle / np.sin(half_angle)
assert abs(tunnel_sum / tunnel - 1) < 0.05  # finite barrier cuts the tail
levels_n = np.arange(400)
partition = np.exp(-(levels_n + 0.5) * q_s / kT).sum()
well_factor = (kT / q_s) / partition
quantum_rate = rate * tunnel_sum * well_factor

# Offsets at which the shallow well loses its practical meaning.
D_zero_point = brentq(lambda d: shallow_barrier(d)
                      - local_quantum(stationary(d)[0]) / 2, 0, 0.999 * Dc)
D_thermal = brentq(lambda d: shallow_barrier(d) - kT, 0, 0.999 * Dc)

# Full two-surface vibrational problem against one adiabatic surface.
n = 181
xq = np.linspace(-0.07, 0.07, n)
h = xq[1] - xq[0]
dist = np.subtract.outer(np.arange(n), np.arange(n))
safe = np.where(dist == 0, 1, dist)
kinetic = hbar**2 / (mass * h**2) * np.where(
    dist == 0, np.pi**2 / 6, (-1.0) ** np.abs(dist) / safe**2)
elastic = np.diag(K * xq**2 / 2)
uq = g * xq + D
single = np.linalg.eigvalsh(
    kinetic + elastic + np.diag(surfaces(xq, K, g, t, D)[:, 0]))
full = np.block([[kinetic + elastic + np.diag(uq), t * np.eye(n)],
                 [t * np.eye(n), kinetic + elastic - np.diag(uq)]])
full_e, full_v = np.linalg.eigh(full)
ground_shift = full_e[0] - single[0]
assert abs(ground_shift) < 1e-3
x_s = (u_s - D) / g
packet = np.exp(-mass * q_s * (xq - x_s) ** 2 / (2 * hbar**2))
angle = np.arctan2(t, uq) / 2
trial = np.concatenate([-np.sin(angle) * packet, np.cos(angle) * packet])
trial /= np.linalg.norm(trial)
weights = (full_v.T @ trial) ** 2
best = int(np.argmax(weights))
assert weights[best] > 0.5
assert abs(full_e[best] - E_s - q_s / 2) < 0.2 * q_s

# Landau-Zener formula checked by direct time propagation (hbar = 1).
sweep, coupling, span = 1.0, 0.5, 40.0
motion = lambda s, c: -1j * np.array(
    [sweep * s * c[0] + coupling * c[1], coupling * c[0] - sweep * s * c[1]])
path = solve_ivp(motion, (-span, span), np.array([1, 0], complex),
                 method="DOP853", rtol=1e-8, atol=1e-10)
stay = abs(path.y[0, -1]) ** 2
assert abs(stay - np.exp(-np.pi * coupling**2 / sweep)) < 0.02
speed = np.sqrt(np.pi * kT / (2 * mass))
jump = np.exp(-np.pi * t**2 / (hbar * g * speed))

# Five rigid outer sites on each pair site; symmetric mode lowers pair by L.
outer_count, outer_t = 5, 0.1


def cluster_energy(offset):
    m = np.zeros((len(x_grid), 4, 4))
    m[:, 0, 0] = g * x_grid + offset - L
    m[:, 1, 1] = -(g * x_grid + offset) - L
    m[:, 0, 1] = m[:, 1, 0] = t
    star = np.sqrt(outer_count) * outer_t
    m[:, 0, 2] = m[:, 2, 0] = m[:, 1, 3] = m[:, 3, 1] = star
    return K * x_grid**2 / 2 + np.linalg.eigvalsh(m)[:, 0]


cluster_barrier = grid_barrier(cluster_energy(D))
cluster_Dc = bisect_offset(cluster_energy)

# Competition with a free hole at the band edge.
half_width = 2.0
trap_energy = E_d - L / 2
needed_offset = half_width + trap_energy

print(f"random cases with one / two minima: {tally[1]} / {tally[2]}")
print(f"stiffness K = {K:.0f} eV/nm^2")
print(f"coupling g = {g:.0f} eV/nm")
print(f"transfer element t = {t:.2f} eV")
print(f"half site-energy difference D = {D:.2f} eV")
print(f"temperature = {temperature:.0f} K, kT = {kT:.4f} eV")
print(f"vibrating mass = {mass_number:.0f} atomic mass units")
print(f"L = g^2/K = {L:.3f} eV, L^(2/3) = {L**(2/3):.4f} eV^(2/3)")
print(f"D^(2/3) = {D**(2/3):.4f}, t^(2/3) = {t**(2/3):.4f} eV^(2/3)")
print(f"sum D^(2/3)+t^(2/3) = {D**(2/3)+t**(2/3):.4f} eV^(2/3)")
print(f"fold position u* = {u_fold:.4f} eV")
print(f"critical D, formula = {Dc:.4f} eV")
print(f"critical D, bisection = {Dc_numeric:.4f} eV")
print(f"critical site-energy difference 2Dc = {2*Dc:.4f} eV")
for name, u, e in (("shallow well", u_s, E_s), ("saddle", u_b, E_b),
                   ("deep well", u_d, E_d)):
    print(f"{name}: u = {u:.4f} eV, x = {(u-D)/g:.5f} nm, E = {e:.4f} eV")
print(f"barrier from shallow well = {barrier:.4f} eV")
print(f"barrier from deep well = {E_b-E_d:.4f} eV")
print(f"barrier at D=0 = {barrier_even:.4f} eV")
print(f"fold-law coefficient c = {c_fold:.4f} 1/eV")
print(f"near-fold test distance Dc-D = {gap*1e3:.4f} meV")
print(f"near-fold barrier, direct = {shallow_barrier(Dc-gap)*1e6:.3f} ueV")
print(f"near-fold barrier, law = {fold_law(gap)*1e6:.3f} ueV")
print(f"bare vibrational quantum = {quantum*1e3:.2f} meV")
print(f"shallow-well quantum = {q_s*1e3:.2f} meV")
print(f"saddle quantum (inverted) = {q_b*1e3:.2f} meV")
print(f"classical escape time = {1e12/rate:.2f} ps")
print(f"harmonic escape time = {1e12/rate_harmonic:.2f} ps")
print(f"tunnelling factor, parabola cut at well bottom = {tunnel_sum:.3f}")
print(f"tunnelling factor, closed form = {tunnel:.3f}")
print(f"quantized-well factor = {well_factor:.3f}")
print(f"escape time with both factors = {1e12/quantum_rate:.2f} ps")
print(f"D where barrier = half quantum: {D_zero_point:.4f} eV")
print(f"D where barrier = kT: {D_thermal:.4f} eV")
print(f"non-adiabatic ground-level shift = {ground_shift*1e3:.4f} meV")
print(f"shallow vibronic level = {full_e[best]:.4f} eV")
print(f"shallow harmonic level = {E_s+q_s/2:.4f} eV")
print(f"weight of shallow packet in that level = {weights[best]:.3f}")
print(f"Landau-Zener jump probability at mean speed = {jump:.2e}")
print(f"outer sites per pair site = {outer_count}, coupling {outer_t:.2f} eV")
print(f"shallow barrier with outer sites = {cluster_barrier:.4f} eV")
print(f"critical D with outer sites = {cluster_Dc:.4f} eV")
for factor in (0.8, 1.2):
    changed = critical_offset(g**2 / (factor * K), t)
    print(f"critical D with K times {factor:.1f} = {changed:.4f} eV")
print(f"rough valence-band half-width = {half_width:.1f} eV")
print(f"trapped energy from mean pair level = {trap_energy:.4f} eV")
print(f"for this half-width, pair must lie below mean O level by {needed_offset:.4f} eV")
print("checks complete")
```

Running it gives:

```
random cases with one / two minima: 233 / 67
stiffness K = 1000 eV/nm^2
coupling g = 30 eV/nm
transfer element t = 0.20 eV
half site-energy difference D = 0.12 eV
temperature = 300 K, kT = 0.0259 eV
vibrating mass = 16 atomic mass units
L = g^2/K = 0.900 eV, L^(2/3) = 0.9322 eV^(2/3)
D^(2/3) = 0.2433, t^(2/3) = 0.3420 eV^(2/3)
sum D^(2/3)+t^(2/3) = 0.5853 eV^(2/3)
fold position u* = 0.2627 eV
critical D, formula = 0.4534 eV
critical D, bisection = 0.4534 eV
critical site-energy difference 2Dc = 0.9068 eV
shallow well: u = -0.7496 eV, x = -0.02899 nm, E = -0.3557 eV
saddle: u = -0.0350 eV, x = -0.00517 nm, E = -0.1897 eV
deep well: u = 1.0026 eV, x = 0.02942 nm, E = -0.5896 eV
barrier from shallow well = 0.1660 eV
barrier from deep well = 0.3999 eV
barrier at D=0 = 0.2722 eV
fold-law coefficient c = 3.6147 1/eV
near-fold test distance Dc-D = 0.4534 meV
near-fold barrier, direct = 7.524 ueV
near-fold barrier, law = 7.523 ueV
bare vibrational quantum = 51.11 meV
shallow-well quantum = 49.10 meV
saddle quantum (inverted) = 92.87 meV
classical escape time = 52.20 ps
harmonic escape time = 51.81 ps
tunnelling factor, parabola cut at well bottom = 1.832
tunnelling factor, closed form = 1.843
quantized-well factor = 1.157
escape time with both factors = 24.62 ps
D where barrier = half quantum: 0.3633 eV
D where barrier = kT: 0.3523 eV
non-adiabatic ground-level shift = 0.0133 meV
shallow vibronic level = -0.3313 eV
shallow harmonic level = -0.3312 eV
weight of shallow packet in that level = 1.000
Landau-Zener jump probability at mean speed = 2.60e-06
outer sites per pair site = 5, coupling 0.10 eV
shallow barrier with outer sites = 0.1519 eV
critical D with outer sites = 0.4318 eV
critical D with K times 0.8 = 0.6362 eV
critical D with K times 1.2 = 0.3362 eV
rough valence-band half-width = 2.0 eV
trapped energy from mean pair level = -1.0396 eV
for this half-width, pair must lie below mean O level by 0.9604 eV
checks complete
```
